# Pseudo-proper ferroelectricity at a sinusoidal-to-spiral transition

**Aim.** A parameter $Q$ drives the transition. It has the symmetry of a polarisation and couples bilinearly to $P$. Derive the Curie point, the susceptibility on both sides and the spontaneous polarisation.

## 1. Conventions and premises

- SI units. $F$ is a free energy per volume, $E$ the macroscopic field in the sample, and $P$ the polarisation along $E$.
- The susceptibility is $\chi=(\partial P/\partial E)_{E\to0}$, in F/m. The relative susceptibility is $\chi/\varepsilon_0$.
- Spontaneous quantities refer to $E=0$, as between short-circuited electrodes.
- The state is uniform apart from the magnetic modulation. Fluctuations are left out (Landau theory), and strain is not treated as a separate variable.

**Definition.** The transition is *pseudo-proper* if $Q$ transforms like $P$ under the symmetry group of the phase above it, while the instability originates in $Q$ and the bare stiffness of $P$ stays positive.

## 2. Where the bilinear coupling comes from

Model magnet: a centrosymmetric continuum with a twofold axis along $x$. Let $\mathbf M$ be a dimensionless spin density with wave vector $k$ along $x$:

$$\mathbf M(x)=\big(m_1\cos kx,\; w\cos kx+Q\sin kx,\;0\big).$$

**Sinusoidal phase:** $m_1\neq0$ and $w=Q=0$. All spins lie along one axis.

**Spiral phase:** $m_1\neq0$, $Q\neq0$, $w=0$. Then

$$\left(\frac{M_x}{m_1}\right)^2+\left(\frac{M_y}{Q}\right)^2=1,$$

so the spin vector runs round an ellipse as $x$ advances.

Take the magnetoelectric energy density

$$f_{\rm me}=-\gamma\,\mathbf P\cdot\big[(\mathbf M\cdot\nabla)\mathbf M-\mathbf M(\nabla\cdot\mathbf M)\big].$$

It is allowed by symmetry:

- Inversion reverses $\mathbf P$ and $\nabla$ but not the axial vector $\mathbf M$, so the product is even.
- Time reversal reverses $\mathbf M$, which enters twice.
- All vector indices are contracted, so the term is a scalar under rotations.

Since $\mathbf M$ depends on $x$ alone, the bracket has the components

$$[\,\cdot\,]_x=M_x\partial_xM_x-M_x\partial_xM_x=0,\qquad [\,\cdot\,]_y=M_x\partial_xM_y-M_y\partial_xM_x .$$

Insert the two parts of $M_y$ in turn.

- Part $w\cos kx$: $\;-k m_1w\cos kx\sin kx+k m_1w\cos kx\sin kx=0$.
- Part $Q\sin kx$: $\;k m_1Q\cos^2kx+k m_1Q\sin^2kx=k m_1Q$.

The result is uniform in space. With $P\equiv P_y$,

$$f_{\rm me}=-\gamma k m_1\,PQ .$$

**Premise.** The amplitude $m_1$ is already established in the sinusoidal phase and is held fixed, as is $k$. Then

$$f_{\rm me}=-gPQ,\qquad g=\gamma k m_1=\text{const}.$$

The term was trilinear in $P$, $m_1$ and $Q$. Freezing $m_1$ makes it bilinear.

**Symmetry of $Q$.** Three operations leave the sinusoidal phase unchanged:

1. Inversion about the crest $x=0$ maps $\mathbf M(x)$ to $\mathbf M(-x)$. The cosine parts stay and the sine part reverses: $Q\to-Q$, $w\to w$, $P\to-P$.
2. The twofold rotation about $x$ reverses $y$ components: $Q\to-Q$, $w\to-w$, $P\to-P$.
3. Time reversal combined with a shift by $\pi/k$ changes the sign of $\mathbf M$ twice. It preserves $Q$, $w$ and $P$.

So $Q$ and $P$ transform alike under these operations, and $PQ$ is invariant. The products $wP$ and $wQ$ are odd under operation 1, and a term linear in $w$ is odd under operation 2. Hence $w$ decouples at second order. Its own stiffness is taken as positive, and $w=0$ from here on.

## 3. Free energy

Premises for the expansion:

- The bare quadratic coefficient of $Q$ is linear in temperature: $a_0(T-T_0)$, with $a_0>0$ and $T_0>0$.
- The quartic coefficient $b>0$ is constant.
- The bare susceptibility $\chi_0>0$ is constant.
- Other fourth-order terms, such as $P^4$, $P^2Q^2$ and $PQ^3$, and all higher terms are omitted.

Thus

$$F=\frac{a_0}{2}(T-T_0)Q^2+\frac b4Q^4+\frac{P^2}{2\chi_0}-gPQ-EP. \tag{1}$$

The equations of state are

$$\frac{\partial F}{\partial P}=0:\quad P=\chi_0(E+gQ), \tag{2}$$

$$\frac{\partial F}{\partial Q}=0:\quad a_0(T-T_0)Q+bQ^3=gP. \tag{3}$$

Equation (2) says that $Q$ acts on the polarisation like an internal field $gQ$. Since $\partial^2F/\partial P^2=1/\chi_0>0$, it gives the unique minimum in $P$ at fixed $Q$.

## 4. The shifted Curie point

Insert (2) into (1). The terms containing $P$ become

$$\frac{P^2}{2\chi_0}-P(E+gQ)=-\frac{\chi_0}{2}(E+gQ)^2
=-\frac{\chi_0E^2}{2}-g\chi_0EQ-\frac{g^2\chi_0}{2}Q^2 .$$

The last term lowers the quadratic coefficient of $Q$:

$$a_0(T-T_0)-g^2\chi_0=a_0(T-T_c),$$

$$\boxed{T_c=T_0+\frac{g^2\chi_0}{a_0}} \tag{4}$$

The remaining free energy is

$$\tilde F=\frac{a_0}{2}(T-T_c)Q^2+\frac b4Q^4-g\chi_0EQ-\frac{\chi_0}{2}E^2. \tag{5}$$

The electric field therefore acts on $Q$ as a conjugate field $g\chi_0E$.

**Check by joint stability.** At $E=P=Q=0$ the matrix of second derivatives in the order $(Q,P)$ is

$$H=\begin{pmatrix}a_0(T-T_0)&-g\\-g&1/\chi_0\end{pmatrix},\qquad
\det H=\frac{a_0(T-T_0)}{\chi_0}-g^2=\frac{a_0}{\chi_0}(T-T_c).$$

One diagonal element, $1/\chi_0$, is positive, so $H$ is positive definite exactly when $\det H>0$, that is for $T>T_c$. At $T_c$ both diagonal elements are positive for $g\neq0$, because $a_0(T_c-T_0)=g^2\chi_0$. The coupled system loses stability before either bare stiffness vanishes.

**Meaning of $T_0$.** With $P$ held at zero, the quadratic coefficient is $a_0(T-T_0)$, and the instability lies at $T_0$. Letting $P$ relax at $E=0$ raises it to $T_c$. The shift contains $g^2$ and does not depend on the sign of the coupling.

## 5. Spontaneous order

Set $E=0$ in (5). Stationarity requires

$$Q\,[a_0(T-T_c)+bQ^2]=0 .$$

For $T\ge T_c$ the sole real solution is $Q=0$. For $T<T_c$ there are two more:

$$Q_s=\pm\sqrt{\frac{a_0(T_c-T)}{b}}. \tag{6}$$

Their free energy is

$$\tilde F_s=-\frac{a_0(T_c-T)}{2}\,Q_s^2+\frac b4Q_s^4=-\frac{a_0^2(T_c-T)^2}{4b}<0,$$

below the value zero of the state $Q=0$. The ordered states are thus the minima, and $Q_s$ goes to zero continuously at $T_c$. Equation (2) at $E=0$ gives

$$\boxed{P_s=g\chi_0Q_s=\pm g\chi_0\sqrt{\frac{a_0}{b}}\,(T_c-T)^{1/2}} \tag{7}$$

The two signs are the two senses of rotation of the spiral at fixed $m_1$.

**Role of the frozen amplitude.** Before freezing, $P=\chi_0\gamma k m_1Q$ at $E=0$. If $m_1$ and $Q$ both grew as $(T_*-T)^{1/2}$ from a common temperature $T_*$, then $P$ would grow as $T_*-T$. The square root in (7) rests on $m_1$ being constant at $T_c$.

## 6. Susceptibility

Differentiate (2) with respect to $E$:

$$\chi=\chi_0+g\chi_0\frac{\partial Q}{\partial E}. \tag{8}$$

Stationarity of (5) reads $a_0(T-T_c)Q+bQ^3=g\chi_0E$. Its derivative is

$$\big[a_0(T-T_c)+3bQ^2\big]\frac{\partial Q}{\partial E}=g\chi_0. \tag{9}$$

**Above $T_c$.** As $E\to0$, $Q\to0$, and

$$\boxed{\chi=\chi_0+\frac{(g\chi_0)^2}{a_0(T-T_c)}\qquad(T>T_c)} \tag{10}$$

**Below $T_c$.** As $E\to0$ within one domain, $bQ^2\to a_0(T_c-T)$. The bracket in (9) becomes

$$-a_0(T_c-T)+3a_0(T_c-T)=2a_0(T_c-T),$$

$$\boxed{\chi=\chi_0+\frac{(g\chi_0)^2}{2a_0(T_c-T)}\qquad(T<T_c)} \tag{11}$$

At equal distances from $T_c$, the excess over $\chi_0$ below is half the excess above. The factor applies to the excess; the background $\chi_0$ is the same on both sides.

**At $T_c$.** The linear term vanishes, so $bQ^3=g\chi_0E$. For $E>0$ and $g>0$,

$$P=\chi_0E+g\chi_0\left(\frac{g\chi_0E}{b}\right)^{1/3}.$$

The slope of the second term diverges as $E\to0$, in agreement with (10) and (11).

## 7. The Curie constant and its size

Write (10) in relative form:

$$\frac{\chi}{\varepsilon_0}=\frac{\chi_0}{\varepsilon_0}+\frac{C}{T-T_c},\qquad C=\frac{(g\chi_0)^2}{\varepsilon_0a_0}.$$

With (4),

$$\boxed{C=\frac{\chi_0}{\varepsilon_0}\,(T_c-T_0)} \tag{12}$$

The Curie constant is the background relative susceptibility times the shift of the Curie point. Two consequences follow.

**Width of the anomaly.** Above $T_c$, the ratio of excess to background is

$$\frac{\chi-\chi_0}{\chi_0}=\frac{T_c-T_0}{T-T_c}.$$

The excess reaches the background at a distance from $T_c$ equal to the shift. A small shift means a narrow anomaly, although $\chi$ still diverges at $T_c$.

**Comparison with a proper ferroelectric.** As a yardstick, take a proper ferroelectric with the same $T_c$, a pure Curie–Weiss law $\chi/\varepsilon_0=C_{\rm p}/(T-T_c)$, and $\chi=\chi_0$ at $T=2T_c$. Then $C_{\rm p}=\chi_0T_c/\varepsilon_0$, and

$$\frac{C}{C_{\rm p}}=\frac{T_c-T_0}{T_c}=\frac{g^2\chi_0}{a_0T_c}. \tag{13}$$

The Curie constant is small by this measure when the coupling energy $g^2\chi_0$ is small compared with $a_0T_c$.

**Equivalent polar expansion.** Let $p=g\chi_0Q$ be the part of $P$ carried by $Q$. For $g\neq0$, (5) becomes

$$\tilde F=\frac{T-T_c}{2\varepsilon_0C}\,p^2+\frac{b}{4(g\chi_0)^4}\,p^4-Ep-\frac{\chi_0}{2}E^2 .$$

This has the form of a proper ferroelectric with a constant background. A small $C$ appears as a large temperature coefficient of $p^2$.

## 8. A relation free of the coupling constant

At $E=0$ the ordering part of the free energy is zero above $T_c$ and $-a_0^2(T_c-T)^2/(4b)$ below. The heat capacity per volume is $-T\,\partial^2F/\partial T^2$. The ordering part below $T_c$ is therefore $a_0^2T/(2b)$, and the step at $T_c$ is

$$\Delta c=\frac{a_0^2T_c}{2b}. \tag{14}$$

From (7) and the definition of $C$,

$$\frac{P_s^2}{\varepsilon_0C}=\frac{(g\chi_0)^2a_0(T_c-T)/b}{(g\chi_0)^2/a_0}=\frac{a_0^2(T_c-T)}{b},$$

$$P_s^2=2\varepsilon_0C\,\Delta c\,\frac{T_c-T}{T_c}. \tag{15}$$

The coupling has cancelled. At fixed $\Delta c$ and fixed relative distance from $T_c$, a small Curie constant goes with a small spontaneous polarisation.

## 9. Numerical illustration: model of MnWO$_4$ at the sinusoidal-to-spiral transition

The transition is represented by the model of sections 2 and 3. All five parameters are assumed, so the results belong to the model and are not data for the crystal.

| Assumed parameter | Value |
|---|---|
| $T_0$ | 12.5 K |
| $a_0$ | 2 × 10⁵ J m⁻³ K⁻¹ |
| $b$ | 2 × 10⁶ J m⁻³ |
| $g$, with $m_1$ frozen | 8 × 10⁵ V/m |
| $\chi_0/\varepsilon_0$ | 10 |

**Curie point.** Equation (4) gives $T_c-T_0=$ 2.83 × 10⁻⁴ K, hence $T_c=$ 12.5003 K.

**Curie constant.** Equation (12) gives $C=$ 0.00283 K. By (13), this is 2.27 × 10⁻⁵ of the yardstick value $C_{\rm p}$.

**Susceptibility.** At 0.1 K from $T_c$, the excess of $\chi/\varepsilon_0$ is 0.0283 above the transition and 0.0142 below it. Both are less than one hundredth of the background.

**Spontaneous polarisation.** At 1 K below $T_c$, (6) gives $|Q_s|=$ 0.316, and (7) gives $|P_s|=$ 2.24 × 10⁻⁵ C/m².

**Heat capacity.** Equation (14) gives $\Delta c=$ 1.25 × 10⁵ J m⁻³ K⁻¹. Inserted into (15) with the Curie constant above, it returns the same $|P_s|$.